**Isospin coupling and the pion–proton cross-section ratios**

With isospin conserved, equal kinematic factors and only total isospin $I=3/2$ contributing, the cross sections for $\pi^+p$ elastic scattering, $\pi^-p$ elastic scattering and $\pi^-p\to\pi^0n$ are in the ratio 9 : 1 : 2. The symbols $f_3$ and $f_1$ denote the amplitudes for $I=3/2$ and $I=1/2$. The program builds the $I=3/2$ states with $M=\pm1/2$ by repeated lowering and asserts their coefficients. It also checks that the stated $I=1/2$, $M=-1/2$ combination has the right quantum numbers. It finds numerically that the operators commuting with isospin form a two-dimensional space, and it uses random members of that space to test the amplitude formulas and the summed cross sections. Projectors onto each isospin give the ratios 9 : 1 : 2 for $I=3/2$ and 0 : 2 : 1 for $I=1/2$. In the example, with a chosen $\pi^+p$ cross section of 90 mb, the pure $I=3/2$ values are 10 mb and 20 mb. Adding an amplitude with $|f_1/f_3|=0.1$ moves the elastic $\pi^-p$ value between 6.4 and 14.4 mb for the three phases shown, while the sum of the two $\pi^-p$ reactions stays at 30.6 mb.

## Program and output

```python
"""
Pion-nucleon cross sections from isospin symmetry.

Result under test: if the transition operator T conserves isospin and only
total isospin I = 3/2 contributes, then
    sigma(pi+ p -> pi+ p) : sigma(pi- p -> pi- p) : sigma(pi- p -> pi0 n)
    = 9 : 1 : 2.
With both isospins present the amplitudes are
    f_plus = f3,  f_minus = (f3 + 2 f1)/3,  f_exchange = sqrt(2)(f3 - f1)/3,
where f3 and f1 are the amplitudes for I = 3/2 and I = 1/2.
Kinematic factors are taken equal in all three reactions.
Charge basis: pi+ p, pi+ n, pi0 p, pi0 n, pi- p, pi- n.
"""
import numpy as np
from scipy.linalg import null_space

PIP_P, PIP_N, PI0_P, PI0_N, PIM_P, PIM_N = range(6)


def isospin_matrices(j):
    """Matrices Ix, Iy, Iz for isospin j, with m running from j down to -j."""
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return [(raising + lowering) / 2, (raising - lowering) / 2j, np.diag(m)]


def reaction_amplitudes(T):
    """Elastic plus, elastic minus and charge exchange elements of T."""
    return np.array([T[PIP_P, PIP_P], T[PIM_P, PIM_P], T[PI0_N, PIM_P]])


# Total isospin on the six charge states
pion, nucleon = isospin_matrices(1), isospin_matrices(0.5)
total = [np.kron(a, np.eye(2)) + np.kron(np.eye(3), b)
         for a, b in zip(pion, nucleon)]
I_squared = sum(c @ c for c in total).real
I_minus = (total[0] - 1j * total[1]).real

# Coupled states by repeated lowering, compared with the closed coefficients
state_33 = np.eye(6)[PIP_P]
state_31 = I_minus @ state_33
state_31 /= np.linalg.norm(state_31)
state_3m1 = I_minus @ state_31
state_3m1 /= np.linalg.norm(state_3m1)
expected_31 = np.zeros(6)
expected_31[[PIP_N, PI0_P]] = np.sqrt([1 / 3, 2 / 3])
expected_3m1 = np.zeros(6)
expected_3m1[[PIM_P, PI0_N]] = np.sqrt([1 / 3, 2 / 3])
assert np.allclose(state_31, expected_31, atol=1e-12)
assert np.allclose(state_3m1, expected_3m1, atol=1e-12)

# The proposed I = 1/2, M = -1/2 state must have the right quantum numbers
state_1m1 = np.zeros(6)
state_1m1[PI0_N], state_1m1[PIM_P] = np.sqrt(1 / 3), -np.sqrt(2 / 3)
assert np.allclose(I_squared @ state_1m1, 0.75 * state_1m1, atol=1e-12)
assert np.allclose(total[2] @ state_1m1, -0.5 * state_1m1, atol=1e-12)
assert np.allclose(I_minus @ state_1m1, 0, atol=1e-12)

# All operators that commute with the three isospin components
commutator_map = np.vstack([np.kron(c, np.eye(6)) - np.kron(np.eye(6), c.T)
                            for c in total])
invariants = null_space(commutator_map, rcond=1e-10)
assert invariants.shape[1] == 2

# Random invariant operators, one for each angle and spin configuration
rng = np.random.default_rng(7)
f3_list, f1_list, amplitude_list = [], [], []
for _ in range(12):
    weights = rng.normal(size=2) + 1j * rng.normal(size=2)
    T = (invariants @ weights).reshape(6, 6)
    f3 = state_3m1 @ T @ state_3m1
    f1 = state_1m1 @ T @ state_1m1
    formula = [f3, (f3 + 2 * f1) / 3, np.sqrt(2) * (f3 - f1) / 3]
    assert np.allclose(reaction_amplitudes(T), formula, atol=1e-11)
    f3_list.append(f3)
    f1_list.append(f1)
    amplitude_list.append(reaction_amplitudes(T))

# Cross sections summed over configurations, including interference
f3_all, f1_all = np.array(f3_list), np.array(f1_list)
summed = np.sum(np.abs(amplitude_list) ** 2, axis=0)
N3, N1 = np.sum(np.abs(f3_all) ** 2), np.sum(np.abs(f1_all) ** 2)
X = np.sum(f3_all.conj() * f1_all).real
assert np.allclose(summed, [N3, (N3 + 4 * N1 + 4 * X) / 9,
                            2 * (N3 + N1 - 2 * X) / 9], atol=1e-10)
assert np.isclose(1.5 * (summed[1] + summed[2]) - 0.5 * summed[0], N1)

# Pure isospin channels from projectors made by diagonalization
eigenvalues, vectors = np.linalg.eigh(I_squared)
upper = vectors[:, np.isclose(eigenvalues, 3.75)]
lower = vectors[:, np.isclose(eigenvalues, 0.75)]
assert upper.shape[1] == 4 and lower.shape[1] == 2
P3, P1 = upper @ upper.T, lower @ lower.T
pure3 = np.abs(reaction_amplitudes(P3)) ** 2
pure1 = np.abs(reaction_amplitudes(P1)) ** 2
ratio3 = 9 * pure3 / pure3[0]
ratio1 = pure1 / pure1[2]
assert np.allclose(ratio3, [9, 1, 2], atol=1e-11)
assert np.allclose(ratio1, [0, 2, 1], atol=1e-11)

print("Coefficients, dimensionless")
print(f"  <pi+ n|3/2,+1/2> = {state_31[PIP_N]:.6f}")
print(f"  <pi0 p|3/2,+1/2> = {state_31[PI0_P]:.6f}")
print(f"  <pi- p|3/2,-1/2> = {state_3m1[PIM_P]:.6f}")
print(f"  <pi0 n|3/2,-1/2> = {state_3m1[PI0_N]:.6f}")
print(f"  <pi- p|1/2,-1/2> = {state_1m1[PIM_P]:.6f}")
print(f"  <pi0 n|1/2,-1/2> = {state_1m1[PI0_N]:.6f}")
print(f"Number of independent invariant operators: {invariants.shape[1]}")
print("Ratios: elastic plus : elastic minus : charge exchange")
print("  pure I=3/2: " + " : ".join(f"{abs(x):.4f}" for x in ratio3))
print("  pure I=1/2: " + " : ".join(f"{abs(x):.4f}" for x in ratio1))

# Worked example with chosen round parameters
sigma_plus = 90.0
mixing = 0.1
pure_sigma = sigma_plus * pure3 / pure3[0]
print(f"Chosen elastic plus cross section: {sigma_plus:.1f} mb")
print("Pure I=3/2 example")
print(f"  elastic minus   = {pure_sigma[1]:.3f} mb")
print(f"  charge exchange = {pure_sigma[2]:.3f} mb")
print(f"  pi- p sum       = {pure_sigma[1] + pure_sigma[2]:.3f} mb")
print(f"Chosen |f1/f3| = {mixing:.2f}, |f1/f3|^2 = {mixing**2:.4f}")
sums = []
for phase in (0, 90, 180):
    r = mixing * np.exp(1j * np.deg2rad(phase))
    sigma = sigma_plus * np.abs(reaction_amplitudes(P3 + r * P1)) ** 2
    assert np.isclose(sigma[0], sigma_plus)
    change = 100 * (sigma[1:] / pure_sigma[1:] - 1)
    ratio = 9 * sigma / sigma[0]
    sums.append(sigma[1] + sigma[2])
    print(f"Relative phase of f1 to f3: {phase} degrees")
    print(f"  elastic minus   = {sigma[1]:.3f} mb, change {change[0]:+.1f} %")
    print(f"  charge exchange = {sigma[2]:.3f} mb, change {change[1]:+.1f} %")
    print(f"  pi- p sum       = {sums[-1]:.3f} mb")
    print("  ratio = " + " : ".join(f"{x:.3f}" for x in ratio))
assert np.allclose(sums, sums[0])
recovered = (1.5 * sums[0] - 0.5 * sigma_plus) / sigma_plus
assert np.isclose(recovered, mixing ** 2)
print(f"N1/N3 recovered from the cross sections = {recovered:.4f}")

print("verified")
```

Output:

```
Coefficients, dimensionless
  <pi+ n|3/2,+1/2> = 0.577350
  <pi0 p|3/2,+1/2> = 0.816497
  <pi- p|3/2,-1/2> = 0.577350
  <pi0 n|3/2,-1/2> = 0.816497
  <pi- p|1/2,-1/2> = -0.816497
  <pi0 n|1/2,-1/2> = 0.577350
Number of independent invariant operators: 2
Ratios: elastic plus : elastic minus : charge exchange
  pure I=3/2: 9.0000 : 1.0000 : 2.0000
  pure I=1/2: 0.0000 : 2.0000 : 1.0000
Chosen elastic plus cross section: 90.0 mb
Pure I=3/2 example
  elastic minus   = 10.000 mb
  charge exchange = 20.000 mb
  pi- p sum       = 30.000 mb
Chosen |f1/f3| = 0.10, |f1/f3|^2 = 0.0100
Relative phase of f1 to f3: 0 degrees
  elastic minus   = 14.400 mb, change +44.0 %
  charge exchange = 16.200 mb, change -19.0 %
  pi- p sum       = 30.600 mb
  ratio = 9.000 : 1.440 : 1.620
Relative phase of f1 to f3: 90 degrees
  elastic minus   = 10.400 mb, change +4.0 %
  charge exchange = 20.200 mb, change +1.0 %
  pi- p sum       = 30.600 mb
  ratio = 9.000 : 1.040 : 2.020
Relative phase of f1 to f3: 180 degrees
  elastic minus   = 6.400 mb, change -36.0 %
  charge exchange = 24.200 mb, change +21.0 %
  pi- p sum       = 30.600 mb
  ratio = 9.000 : 0.640 : 2.420
N1/N3 recovered from the cross sections = 0.0100
verified
```
